# What a rising field-effect mobility says about scattering in SiC channels: verification in Python

```python
"""Field-effect mobility of a MOS channel with traps and CONSTANT drift mobility.

Result under test: mu_FE/mu = s/(s+t+c), which can rise with temperature although
mu is constant; the current at fixed gate voltage rises for any traps below the edge.
u: Fermi level from the lowest subband edge (eV); V: gate voltage after removal of
the fixed and depletion charge offsets (V); T: temperature (K).
s, t: derivatives of free and trapped density with u (1/cm2/eV); c = C_ox/q (1/cm2/V).
Charge balance: free + trapped = c*(V-u). Material parameters are illustrative.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, ai_zeros

k_ev = sc.k / sc.e
valleys, m_a, m_b, m_normal = 3, 0.58, 0.31, 0.33
g = valleys * np.sqrt(m_a * m_b) * sc.m_e / (np.pi * sc.hbar**2) * sc.e * 1e-4
t_ox_nm, eps_ox, eps_sic = 50.0, 3.9, 9.7
c_ox = eps_ox * sc.epsilon_0 / (t_ox_nm * 1e-9) / sc.e * 1e-4
D_edge, E_tail = 1.5e14, 0.08
N_tail = D_edge * E_tail
mu, V_D, width_um, length_um = 60.0, 0.1, 100.0, 100.0
V0, T_cold, T_hot = 12.0, 300.0, 450.0

# Quadrature nodes for trap energies from -1.6 eV to the channel edge.
x_nodes, x_weights = np.polynomial.legendre.leggauss(400)
level = 0.8 * (x_nodes - 1)
weight = 0.8 * x_weights
tail = D_edge * np.exp(level / E_tail)


def free_density(u, T):
    return g * k_ev * T * np.logaddexp(0, u / (k_ev * T))


def trapped_density(u, T, density=tail, spin_states=1):
    filled = expit((u - level) / (k_ev * T) + np.log(spin_states))
    return float(np.sum(weight * density * filled))


def fermi_level(V, T, free=free_density, trapped=trapped_density, c=c_ox):
    return brentq(lambda u: free(u, T) + trapped(u, T) - c * (V - u),
                  -1.4, 1.0, xtol=1e-14)


def free_at(V, T, free=free_density, trapped=trapped_density, c=c_ox):
    return free(fermi_level(V, T, free, trapped, c), T)


def gain(V, T, free=free_density, trapped=trapped_density, c=c_ox):
    """mu_FE/mu from its definition: numerical slope of free charge with gate voltage."""
    h = 1e-3 * V
    return (free_at(V + h, T, free, trapped, c)
            - free_at(V - h, T, free, trapped, c)) / (2 * h * c)


def responses(u, T):
    kT = k_ev * T
    f = expit((u - level) / kT)
    window = weight * tail * f * (1 - f) / kT
    return g * expit(u / kT), np.sum(window), np.sum(window * level) / np.sum(window)


def tail_factor(T):
    x = k_ev * T / E_tail
    return np.pi * x / np.sin(np.pi * x)


# Closed densities against direct integration of states times occupation.
for T in (T_cold, T_hot):
    kT = k_ev * T
    for u in (-0.15, 0.05):
        direct = quad(lambda E: g * expit((u - E) / kT), 0, 2, points=[0.1, 0.3],
                      epsabs=0, epsrel=1e-9, limit=200)[0]
        assert abs(direct / free_density(u, T) - 1) < 1e-7
    B_direct = quad(lambda y: np.exp(y) * expit(-y * E_tail / kT) , -40, 0)[0]
    B_direct += quad(lambda y: np.exp(y) * expit(-y * E_tail / kT), 0, 40)[0]
    assert abs(B_direct / tail_factor(T) - 1) < 1e-6

# Slope formula and temperature derivative against the solved charge balance.
for V in (4.0, V0, 20.0):
    for T in (T_cold, T_hot):
        u = fermi_level(V, T)
        kT = k_ev * T
        s, t, mean_trap = responses(u, T)
        assert abs(gain(V, T) / (s / (s + t + c_ox)) - 1) < 1e-4

        def thermal_window(E):
            return expit((u - E) / kT) * expit((E - u) / kT) / kT
        norm = quad(thermal_window, 0, 2, points=[0.1, 0.3], limit=200)[0]
        mean_free = quad(lambda E: E * thermal_window(E), 0, 2,
                         points=[0.1, 0.3], limit=200)[0] / norm
        slope_T = s * (t * (mean_free - mean_trap) + c_ox * (mean_free - u))
        slope_T /= T * (s + t + c_ox)
        numeric_T = (free_at(V, T + 0.1) - free_at(V, T - 0.1)) / 0.2
        assert abs(numeric_T / slope_T - 1) < 1e-4

# Current must rise for arbitrary trap distributions below the edge.
rng = np.random.default_rng(4)
for trial in range(30):
    shape = np.zeros_like(level)
    for peak in range(3):
        centre = rng.uniform(-1.0, -0.02)
        shape += rng.uniform(0.1, 1) * np.exp(-0.5 * ((level - centre) / 0.05)**2)
    shape *= rng.uniform(1e11, 1e13) / np.sum(weight * shape)
    random_traps = lambda u, T: trapped_density(u, T, density=shape)
    assert (free_at(V0, T_hot, trapped=random_traps)
            > free_at(V0, T_cold, trapped=random_traps))

# Limiting law: gate imposes a fixed total charge, few electrons are free.
N_fixed, c_small = 5e11, 5e8
V_fixed = N_fixed / c_small


def limit_gain(T):
    ratio = N_fixed / (N_tail * tail_factor(T))
    return g * E_tail / N_fixed * ratio**(E_tail / (k_ev * T))


full_limit = gain(V_fixed, T_cold, c=c_small)
assert abs(full_limit / limit_gain(T_cold) - 1) < 0.01
x = k_ev * T_cold / E_tail
Ea_formula = E_tail * (np.log(N_tail * tail_factor(T_cold) / N_fixed)
                       - 1 + np.pi * x / np.tan(np.pi * x))
T_lo, T_hi = T_cold - 1, T_cold + 1
Ea_full = (np.log(gain(V_fixed, T_hi, c=c_small) / gain(V_fixed, T_lo, c=c_small))
           / (1 / (k_ev * T_lo) - 1 / (k_ev * T_hi)))
assert abs(Ea_full / Ea_formula - 1) < 0.01

# Worked example and causal controls.
rows = []
for T in (300.0, 350.0, 400.0, 450.0):
    u = fermi_level(V0, T)
    n = free_density(u, T)
    current_uA = sc.e * mu * n * V_D * width_um / length_um * 1e6
    rows.append((T, u, n, trapped_density(u, T), current_uA, mu * gain(V0, T)))
cold, hot = rows[0], rows[-1]
assert all(b[5] > a[5] and b[4] > a[4] for a, b in zip(rows, rows[1:]))
rise = hot[5] / cold[5]
delta_free = hot[2] - cold[2]
released = cold[3] - hot[3]
assert released > 0.95 * delta_free
frozen = lambda u, T: cold[3]
frozen_heated = free_at(V0, T_hot, trapped=frozen)
assert frozen_heated - cold[2] < 0.2 * delta_free
fast_gain = gain(V0, T_cold, trapped=frozen)
assert fast_gain > 2 * cold[5] / mu
no_traps = lambda u, T: 0.0
clean_cold = mu * gain(V0, T_cold, trapped=no_traps)
clean_hot = mu * gain(V0, T_hot, trapped=no_traps)
assert abs(clean_hot / clean_cold - 1) < 0.02
Ea_example = np.log(rise) / (1 / (k_ev * T_cold) - 1 / (k_ev * T_hot))
p_limit = np.log(rise) / np.log(T_hot / T_cold)
V_cross = brentq(lambda V: gain(V, T_hot) - gain(V, T_cold), V0, 60)
cross_current_ratio = free_at(V_cross, T_hot) / free_at(V_cross, T_cold)
assert cross_current_ratio > 1.01
assert gain(1.2 * V_cross, T_hot) < gain(1.2 * V_cross, T_cold)

# Depletion charge and gap shift, with rough bulk parameters.
N_A, gap_300, gap_rate, N_v300 = 1e16, 3.23, 3e-4, 2.5e19


def depletion(T, u):
    bulk_level = k_ev * T * np.log(N_v300 * (T / 300)**1.5 / N_A)
    bending = gap_300 - gap_rate * (T - 300) - bulk_level + u
    return np.sqrt(2 * eps_sic * sc.epsilon_0 * N_A * 1e6 * bending / sc.e) * 1e-4


n_dep = depletion(T_cold, cold[1])
V_shift = (n_dep - depletion(T_hot, hot[1])) / c_ox + gap_rate * (T_hot - T_cold)
shift_effect = free_at(V0 + V_shift, T_hot) / hot[2] - 1

# Subband ladder in a triangular well; interface charge lies outside the well.
airy = -ai_zeros(12)[0]


def ladder_energies(n):
    field = sc.e * (n_dep + n / 2) * 1e4 / (eps_sic * sc.epsilon_0)
    scale = (sc.hbar**2 * (sc.e * field)**2 / (2 * m_normal * sc.m_e))**(1 / 3)
    return airy * scale / sc.e


base_edge = ladder_energies(0.0)[0]


def ladder_density(u, T):
    kT = k_ev * T

    def filled(n):
        return g * kT * np.sum(np.logaddexp(0, (u - ladder_energies(n) + base_edge) / kT))
    return brentq(lambda n: n - filled(n), 0, 1.01 * filled(0.0) + 1, xtol=0.1)


ladder_cold = mu * gain(V0, T_cold, free=ladder_density)
ladder_hot = mu * gain(V0, T_hot, free=ladder_density)
assert ladder_hot > ladder_cold
spacing = ladder_energies(0.0)[1] - base_edge

# Trap spin degeneracy, and mobility inversely proportional to trapped charge.
spin_traps = lambda u, T: trapped_density(u, T, spin_states=2)
spin_cold = mu * gain(V0, T_cold, trapped=spin_traps)
spin_hot = mu * gain(V0, T_hot, trapped=spin_traps)
assert spin_hot > spin_cold


def coulomb_slope(T):
    values = []
    for V in (V0 - 0.01, V0 + 0.01):
        u = fermi_level(V, T)
        values.append(free_density(u, T) / trapped_density(u, T))
    return (values[1] - values[0]) / 0.02


coulomb_rise = coulomb_slope(T_hot) / coulomb_slope(T_cold)

# Oxide field, cold tunnelling, emission time and slow charge.


def oxide_field(V, T):
    u = fermi_level(V, T)
    return sc.e * (c_ox * (V - u) + n_dep) * 1e4 / (eps_ox * sc.epsilon_0)


F_ox = oxide_field(V0, T_cold)
barrier_eV, m_tunnel = 2.7, 0.42
phi = barrier_eV * sc.e
J_tunnel = (sc.e**3 * F_ox**2 / (8 * np.pi * sc.h * phi * m_tunnel)
            * np.exp(-4 * np.sqrt(2 * m_tunnel * sc.m_e) * phi**1.5
                     / (3 * sc.hbar * sc.e * F_ox))) * 1e-4
m_bulk = (m_a * m_b * m_normal)**(1 / 3) * sc.m_e
N_c = 2 * valleys * (2 * np.pi * m_bulk * sc.k * T_cold / sc.h**2)**1.5 * 1e-6
capture_cm2, speed_cm_s = 1e-16, 2e7
emission_ns = np.exp(-cold[1] / (k_ev * T_cold)) / (capture_cm2 * speed_cm_s * N_c) * 1e9
slow_charge = 1e11
slow_shift = slow_charge / c_ox

print(f"Oxide thickness {t_ox_nm:.0f} nm; c = C_ox/q = {c_ox:.3e} 1/cm2/V")
print(f"Relative permittivities: oxide {eps_ox}, SiC {eps_sic}")
print(f"Valleys {valleys}; masses in plane {m_a}, {m_b}, normal {m_normal} m_e")
print(f"Free density of states g = {g:.3e} 1/cm2/eV")
print(f"Trap density at edge {D_edge:.2e} 1/cm2/eV; tail energy {E_tail:.3f} eV")
print(f"Total tail traps N_t = {N_tail:.2e} 1/cm2")
print(f"Drift mobility {mu:.0f} cm2/Vs; V = {V0:.0f} V; V_D = {V_D} V")
print(f"Channel width {width_um:.0f} um, length {length_um:.0f} um")
print("T (K), u (eV), free (1/cm2), trapped (1/cm2), I (uA), mu_FE (cm2/Vs):")
for r in rows:
    print(f"  {r[0]:.0f}  {r[1]:.4f}  {r[2]:.3e}  {r[3]:.3e}  {r[4]:.4f}  {r[5]:.2f}")
for T, u in ((T_cold, cold[1]), (T_hot, hot[1])):
    s, t, mean_trap = responses(u, T)
    print(f"{T:.0f} K: kT = {k_ev*T:.5f} eV; s = {s:.3e}, t = {t:.3e} 1/cm2/eV")
print(f"Ratios 450 K/300 K: mu_FE {rise:.3f}, current {hot[4]/cold[4]:.3f}")
print(f"Free electrons gained {delta_free:.3e} 1/cm2")
print(f"Electrons released by traps {released:.3e} 1/cm2")
print(f"Gain from oxide charge term {c_ox*(cold[1]-hot[1]):.3e} 1/cm2")
print(f"Current ratio on heating, trapped charge frozen: {frozen_heated/cold[2]:.3f}")
print(f"mu_FE at 300 K if traps cannot follow gate: {mu*fast_gain:.2f} cm2/Vs")
print(f"mu_FE without traps, 300 and 450 K: {clean_cold:.2f}, {clean_hot:.2f} cm2/Vs")
print(f"Apparent activation energy, example 300-450 K: {Ea_example*1e3:.1f} meV")
print(f"Limiting exponent p for drift mobility T^-p: {p_limit:.3f}")
print(f"Crossover gate voltage, single-subband model: {V_cross:.2f} V")
print(f"Current ratio 450 K/300 K at crossover {cross_current_ratio:.3f}")
print(f"Oxide field at crossover, 300 K: {oxide_field(V_cross, T_cold)*1e-8:.2f} MV/cm")
print(f"Limit test with c far below the oxide value: N = {N_fixed:.1e} 1/cm2, T = {T_cold:.0f} K, B = {tail_factor(T_cold):.4f}")
print(f"  mu_FE/mu: full {full_limit:.4e}, formula {limit_gain(T_cold):.4e}")
print(f"  activation energy: full {Ea_full*1e3:.2f}, formula {Ea_formula*1e3:.2f} meV")
print(f"Acceptors {N_A:.1e} 1/cm3; depletion charge {n_dep:.3e} 1/cm2")
print(f"Depletion and gap shift {V_shift:.3f} V; hot current change {100*shift_effect:.2f} %")
print(f"First subband spacing at depletion field {spacing*1e3:.1f} meV")
print(f"mu_FE with subband ladder, 300 and 450 K: {ladder_cold:.2f}, {ladder_hot:.2f} cm2/Vs")
print(f"mu_FE with trap spin factor 2, 300 and 450 K: {spin_cold:.2f}, {spin_hot:.2f} cm2/Vs")
print(f"If mobility ~ 1/trapped charge: drift mobility ratio {cold[3]/hot[3]:.3f}")
print(f"  and mu_FE ratio 450 K/300 K {coulomb_rise:.3f}")
print(f"Oxide field at V = {V0:.0f} V, 300 K: {F_ox*1e-8:.2f} MV/cm")
print(f"Tunnel barrier {barrier_eV} eV, mass {m_tunnel} m_e; current {J_tunnel:.1e} A/cm2")
print(f"Capture area {capture_cm2:.0e} cm2, thermal speed {speed_cm_s:.0e} cm/s")
print(f"Emission time at Fermi level, 300 K: {emission_ns:.2f} ns")
print(f"Slow charge {slow_charge:.0e} 1/cm2 shifts gate by {slow_shift:.3f} V")
print(f"  equal to {100*slow_shift/V0:.2f} % of a {V0:.0f} V sweep")
print("tests ok")
```

Running it gives:

```
Oxide thickness 50 nm; c = C_ox/q = 4.311e+11 1/cm2/V
Relative permittivities: oxide 3.9, SiC 9.7
Valleys 3; masses in plane 0.58, 0.31, normal 0.33 m_e
Free density of states g = 5.314e+14 1/cm2/eV
Trap density at edge 1.50e+14 1/cm2/eV; tail energy 0.080 eV
Total tail traps N_t = 1.20e+13 1/cm2
Drift mobility 60 cm2/Vs; V = 12 V; V_D = 0.1 V
Channel width 100 um, length 100 um
T (K), u (eV), free (1/cm2), trapped (1/cm2), I (uA), mu_FE (cm2/Vs):
  300  -0.0855  4.934e+11  4.716e+12  0.4743  15.44
  350  -0.0927  7.253e+11  4.487e+12  0.6972  19.22
  400  -0.1005  9.649e+11  4.251e+12  0.9276  22.37
  450  -0.1090  1.203e+12  4.017e+12  1.1562  25.01
300 K: kT = 0.02585 eV; s = 1.875e+13, t = 5.366e+13 1/cm2/eV
450 K: kT = 0.03878 eV; s = 3.013e+13, t = 4.171e+13 1/cm2/eV
Ratios 450 K/300 K: mu_FE 1.620, current 2.438
Free electrons gained 7.093e+11 1/cm2
Electrons released by traps 6.992e+11 1/cm2
Gain from oxide charge term 1.013e+10 1/cm2
Current ratio on heating, trapped charge frozen: 1.050
mu_FE at 300 K if traps cannot follow gate: 58.65 cm2/Vs
mu_FE without traps, 300 and 450 K: 59.85, 59.78 cm2/Vs
Apparent activation energy, example 300-450 K: 37.4 meV
Limiting exponent p for drift mobility T^-p: 1.190
Crossover gate voltage, single-subband model: 34.08 V
Current ratio 450 K/300 K at crossover 1.238
Oxide field at crossover, 300 K: 7.08 MV/cm
Limit test with c far below the oxide value: N = 5.0e+11 1/cm2, T = 300 K, B = 1.1949
  mu_FE/mu: full 2.6191e-03, formula 2.6246e-03
  activation energy: full 238.31, formula 238.91 meV
Acceptors 1.0e+16 1/cm3; depletion charge 5.616e+11 1/cm2
Depletion and gap shift 0.089 V; hot current change 1.33 %
First subband spacing at depletion field 40.8 meV
mu_FE with subband ladder, 300 and 450 K: 9.27, 13.92 cm2/Vs
mu_FE with trap spin factor 2, 300 and 450 K: 9.90, 18.30 cm2/Vs
If mobility ~ 1/trapped charge: drift mobility ratio 1.174
  and mu_FE ratio 450 K/300 K 1.589
Oxide field at V = 12 V, 300 K: 2.68 MV/cm
Tunnel barrier 2.7 eV, mass 0.42 m_e; current 1.4e-25 A/cm2
Capture area 1e-16 cm2, thermal speed 2e+07 cm/s
Emission time at Fermi level, 300 K: 0.75 ns
Slow charge 1e+11 1/cm2 shifts gate by 0.232 V
  equal to 1.93 % of a 12 V sweep
tests ok
```
